# Carbon–hydrogen spin coupling and the s fraction of the carbon hybrid: a program that tests the result

```python
# Under test: two-centre bond model of the Fermi-contact coupling, E = h J I_C.I_H,
#   h J = a_C a_H S_C S_H (a^2 b^2 / dE) rho,   a_N = (2 mu0/3) g_e mu_B g_N mu_N,
# rho = s fraction of the carbon hybrid h, S_N = |s_N(0)|^2, sigma = a h + b 1s,
# dE = sigma->sigma* triplet energy, beta = resonance integral, d = level offset,
# U = on-site repulsion, delta = carbon 2s-2p gap, J0 = J/rho (slope).
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import minimize
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
pc = lambda k: sc.physical_constants[k][0]
a0, Eh, eV_Hz = pc('Bohr radius'), pc('Hartree energy'), sc.e / sc.h
g_H, g_C = pc('proton g factor'), 1.4048236   # g(13C): tabulated input
pref = 2*sc.mu_0/3*abs(pc('electron g factor'))*pc('Bohr magneton')*pc('nuclear magneton')
aH, aC = pref*g_H/(sc.h*a0**3), pref*g_C/(sc.h*a0**3)      # Hz a0^3

# ---- contact field: Biot-Savart integral of curl M, M = hydrogen 2s density along z
dens = lambda p: (2-np.linalg.norm(p))**2*np.exp(-np.linalg.norm(p))/(32*np.pi)
xr, wr = np.polynomial.legendre.leggauss(120); xm, wm = np.polynomial.legendre.leggauss(4)
Bz = 0.0
for r, w in zip(20*(xr+1), 20*wr):
    for m, v in zip(xm, wm):
        p = r*np.array([0.6*np.sqrt(1-m*m), 0.8*np.sqrt(1-m*m), m]); st = 1e-5*r
        gr = [(dens(p+st*e)-dens(p-st*e))/(2*st) for e in np.eye(3)[:2]]
        Bz += w*v*2*np.pi*r*r*np.cross([gr[1], -gr[0], 0.0], -p)[2]/r**3/(4*np.pi)
ratio = Bz/dens(np.zeros(3)); assert abs(ratio-2/3) < 1e-5
print(f"B(0)/(mu0 M(0)) by quadrature = {ratio:.6f}")

# ---- atomic s densities at the nucleus
sb = [[0, [0.05*2.5**k, 1.0]] for k in range(23)]; pb = [[1, [0.05*2.5**k, 1.0]] for k in range(10)]
hat = gto.M(atom='H 0 0 0', basis={'H': sb}, spin=1, verbose=0)
c = eigh(hat.intor('int1e_kin')+hat.intor('int1e_nuc'), hat.intor('int1e_ovlp'))[1][:, 0]
SH_g = float(hat.eval_gto('GTOval_sph', np.zeros((1, 3)))[0] @ c)**2
SH = 1/np.pi; assert abs(SH_g/SH-1) < 0.01
cat = gto.M(atom='C 0 0 0', basis={'C': sb+pb}, spin=2, verbose=0)
mf = scf.ROHF(cat); mf.chkfile = None; mf.kernel(); assert mf.converged
c2s = mf.mo_coeff[:, 1]; assert mf.mo_occ[1] == 2 and abs(c2s[23:]).max() < 1e-3
SC = float(cat.eval_gto('GTOval_sph', np.zeros((1, 3)))[0] @ c2s)**2
AH, AC = aH*SH, aC*SC
print(f"g(1H) = {g_H:.6f}, g(13C) = {g_C:.6f} (inputs)")
print(f"a_H/h = {aH/1e6:.1f} MHz a0^3, a_C/h = {aC/1e6:.1f} MHz a0^3")
print(f"S_H = {SH:.4f} a0^-3 (Gaussian basis {SH_g:.4f}); S_C(2s, ROHF) = {SC:.3f} a0^-3")
print(f"a_H S_H/h = {AH/1e6:.1f} MHz, a_C S_C/h = {AC/1e6:.1f} MHz")

# ---- exact diagonalisation: 2 electrons in (h, 1s) plus two nuclear spins 1/2
mp.mp.dps = 40
def kron(*a):
    o = np.eye(1)
    for x in a: o = np.kron(o, x)
    return o
I2, Z, low = np.eye(2), np.diag([1., -1.]), np.array([[0., 1.], [0., 0.]])
an = [kron(*([Z]*k+[low]+[I2]*(5-k))) for k in range(4)]     # h up, h dn, 1s up, 1s dn
num = [x.T @ x for x in an]
Ip = [kron(*[low if j == k else I2 for j in range(6)]) for k in (4, 5)]
Iz = [kron(*[Z/2 if j == k else I2 for j in range(6)]) for k in (4, 5)]
sI = []
for k in range(2):
    sp = an[2*k].T @ an[2*k+1]
    sI.append((num[2*k]-num[2*k+1])/2 @ Iz[k] + (sp @ Ip[k].T + sp.T @ Ip[k])/2)
hop = an[0].T @ an[2] + an[1].T @ an[3]; hop = hop + hop.T
Ntot = np.diag(sum(num)); Mtot = np.diag((num[0]-num[1]+num[2]-num[3])/2+Iz[0]+Iz[1])
def J_exact(rho, beta, d=0.0, U=0.0):
    terms = [(beta*eV_Hz, hop), (d*eV_Hz, num[0]+num[1]),
             (U*eV_Hz, num[0] @ num[1]+num[2] @ num[3]), (AC*rho, sI[0]), (AH, sI[1])]
    ev = {}
    for M in (0, 1):
        ix = np.where((Ntot == 2) & (Mtot == M))[0]; H = mp.zeros(len(ix))
        for f, op in terms: H += mp.mpf(f)*mp.matrix(op[np.ix_(ix, ix)].tolist())
        ev[M] = sorted(mp.eigsy(H, eigvals_only=True))
    return float(2*ev[1][0]-ev[0][0]-ev[0][1])               # nuclear triplet minus singlet
beta = -5.0; dE = 2*abs(beta); slope = AC*AH/(4*dE*eV_Hz)
names, rho0 = ['CH4', 'C2H4', 'C2H2'], [1/4, 1/3, 1/2]
print(f"model: beta = {beta:.1f} eV, dE = {dE:.1f} eV = {dE*eV_Hz:.4e} Hz, slope J0 = {slope:.1f} Hz")
for n, r in zip(names, rho0):
    Je = J_exact(r, beta); assert abs(Je/(slope*r)-1) < 1e-5
    print(f"  {n}: rho = {r:.4f}, formula {slope*r:.3f} Hz, diagonalisation {Je:.3f} Hz")
d = 4.0; gap = np.sqrt(d*d+4*beta**2); ab2 = beta**2/gap**2
Jf, Je = AC*AH*ab2/(gap*eV_Hz)/4, J_exact(0.25, beta, d=d); assert abs(Je/Jf-1) < 1e-5
print(f"polar, d = {d:.0f} eV, rho = 1/4: dE = {gap:.3f} eV, a2b2 = {ab2:.4f}, J = {Jf:.3f} Hz, exact {Je:.3f} Hz")
U = 6.0; R = np.sqrt(U*U+16*beta**2); dET, cov = (R-U)/2, (1+U/R)/2
for r in rho0: assert abs(J_exact(r, beta, U=U)/(AC*AH*r*cov/(2*dET*eV_Hz))-1) < 1e-5
print(f"U = {U:.0f} eV: dE_T = {dET:.3f} eV, c2 = {cov:.4f}, slope = {AC*AH*cov/(2*dET*eV_Hz):.1f} Hz")
J0 = 500.0
print(f"calibrated slope (input) J0 = {J0:.0f} Hz implies dE = {AC*AH/(4*J0*eV_Hz):.2f} eV")
print("J0*rho: " + ", ".join(f"{n} {J0*r:.1f} Hz" for n, r in zip(names, rho0)))
print("rough measured sizes (inputs, two figures): about 0.13, 0.16, 0.25 kHz")

# ---- whole-molecule s,p framework, independent electrons, finite field
s_from_angle = lambda th: np.cos(th)/(np.cos(th)-1)
def framework_chi(name, delta=0.0, theta=2*np.pi/3, rho_lin=0.5, lam=1e-3):
    if name == 'CH4':
        dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)
        rho, nC, pis = s_from_angle(np.arccos(dirs[0] @ dirs[1])), 1, []
    elif name == 'C2H4':
        dirs = np.array([[-np.cos(theta/2), s*np.sin(theta/2), 0] for s in (1, -1)])
        rho, nC, pis = s_from_angle(theta), 2, [3]
    else:
        dirs, rho, nC, pis = np.array([[-1., 0, 0]]), rho_lin, 2, [2, 3]
    hyb = lambda r, n: np.r_[np.sqrt(r), np.sqrt(1-r)*np.asarray(n, float)]
    ch = [hyb(rho, n) for n in dirs]; allh = list(ch); nH = len(ch)
    if nC == 2: cc = hyb(1-nH*rho, [1, 0, 0]); allh.append(cc)
    G = np.array(allh); assert abs(G @ G.T-np.eye(len(G))).max() < 1e-12
    n = nC*(4+nH); T = np.zeros((n, n)); mir = np.array([1, -1, 1, 1.])
    for k in range(nC):
        for j, v in enumerate(ch): T[4*k:4*k+4, 4*nC+k*nH+j] = beta*(v*mir if k else v)
    if nC == 2:
        T[0:4, 4:8] = beta*np.outer(cc, cc*mir)
        for q in pis: T[q, 4+q] += -3.0
    H = T+T.T+np.diag([-0.75*delta]+[0.25*delta]*3+([-0.75*delta]+[0.25*delta]*3)*(nC-1)+[0]*(nC*nH))
    pop = []
    for s in (1, -1):
        F = H.copy(); F[4*nC, 4*nC] += s*lam/2
        pop.append((np.linalg.eigh(F)[1][0, :n//2]**2).sum())
    return (pop[0]-pop[1])/(2*lam), rho
for n, r in zip(names, rho0):
    chi, rr = framework_chi(n); assert abs(rr-r) < 1e-12 and abs(chi*4*dE/r-1) < 1e-6
assert abs(framework_chi('C2H2', rho_lin=0.55)[0]*4*dE/0.55-1) < 1e-6
dl = 4.0; chid = [framework_chi(n, dl)[0] for n in names]
for n, x in zip(names, chid): assert abs(framework_chi(n, -dl)[0]/x-1) < 1e-6
assert abs(chid[0]/(0.25*beta**2/((0.75*dl)**2+4*beta**2)**1.5)-1) < 1e-6
assert max(abs(chid[1]/chid[0]*0.75-1), abs(chid[2]/chid[0]/2-1)) > 1e-3
print(f"framework, delta = {dl:.0f} eV: J/J(delta=0) = " + ", ".join(f"{x*4*dE/r:.4f}" for x, r in zip(chid, rho0)))
print(f"  ratios to CH4: {chid[1]/chid[0]:.4f}, {chid[2]/chid[0]:.4f} (model {rho0[1]/rho0[0]:.4f}, {rho0[2]/rho0[0]:.4f})")

# ---- RHF/6-31G geometries (angstrom, radian); atom 0 is C, atom 1 its H
def coords(name, x):
    if name == 'CH4':
        return np.array([[0, 0, 0], [1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])*x[0]/np.sqrt(3)
    h = x[1]/2
    if name == 'C2H2': return np.array([[-h, 0, 0], [-h-x[0], 0, 0], [h, 0, 0], [h+x[0], 0, 0]])
    u, v = h+x[0]*np.cos(x[2]/2), x[0]*np.sin(x[2]/2)
    return np.array([[-h, 0, 0], [-u, v, 0], [-u, -v, 0], [h, 0, 0], [u, v, 0], [u, -v, 0]])
sym = {'CH4': 'CHHHH', 'C2H4': 'CHHCHH', 'C2H2': 'CHCH'}
build = lambda n, x, b: gto.M(atom=[(s, tuple(p)) for s, p in zip(sym[n], coords(n, x))], basis=b, verbose=0)
def optimise(name, x0):
    keep = {'dm': None}
    def f(x):
        m = scf.RHF(build(name, x, '6-31g')); m.chkfile = None; m.conv_tol = 1e-10
        e = m.kernel(dm0=keep['dm']); keep['dm'] = np.asarray(m.make_rdm1())
        g = m.nuc_grad_method().kernel()/(a0*1e10)
        return e, np.array([(g*(coords(name, x+1e-5*q)-coords(name, x-1e-5*q))).sum()/2e-5 for q in np.eye(len(x))])
    res = minimize(f, np.array(x0), jac=True, method='BFGS', options={'gtol': 3e-4})
    assert abs(res.jac).max() < 1e-3
    return res.x
geo = {'CH4': optimise('CH4', [1.08]), 'C2H4': optimise('C2H4', [1.07, 1.32, 2.03]),
       'C2H2': optimise('C2H2', [1.05, 1.19])}
th = geo['C2H4'][2]; chi_th, rho_th = framework_chi('C2H4', theta=th)
assert th < 2*np.pi/3 and rho_th < 1/3 and abs(chi_th*4*dE/rho_th-1) < 1e-6
print(f"RHF/6-31G r(CH): " + ", ".join(f"{n} {geo[n][0]:.4f} A" for n in names))
print(f"RHF/6-31G r(CC): C2H4 {geo['C2H4'][1]:.4f} A, C2H2 {geo['C2H2'][1]:.4f} A; HCH(C2H4) = {np.degrees(th):.2f} deg")
print(f"C2H4 from angle: cos = {np.cos(th):.4f}, rho_CH = {rho_th:.4f}, rho_CC = {1-2*rho_th:.4f}, J0*rho = {J0*rho_th:.1f} Hz")

# ---- finite-field PBE contact coupling; 6-31G, s uncontracted, tight s added (ratio 6.6)
def jbasis(el, ntight):
    b = gto.basis.load('6-31g', el)
    ex = sorted({p[0] for sh in b if sh[0] == 0 for p in sh[1:]})
    ex += [ex[-1]*6.6**k for k in range(1, ntight+1)]
    return [[0, [e, 1.0]] for e in ex]+[sh for sh in b if sh[0] > 0]
bas = {'C': jbasis('C', 2), 'H': jbasis('H', 3)}
def fc_coupling(rks, pert, probe, lam):
    mol = rks.mol; u = dft.UKS(mol); u.chkfile = None; u.xc = rks.xc; u.grids = rks.grids; u._eri = rks._eri
    ao = mol.eval_gto('GTOval_sph', mol.atom_coords()); D = np.outer(ao[pert], ao[pert])
    S, h = rks.get_ovlp(), rks.get_hcore(); w, V = np.linalg.eigh(S); X = V/np.sqrt(w)
    h2 = np.array([h+lam*D/2, h-lam*D/2]); occ = np.array([rks.mo_occ/2]*2)
    C = np.array([rks.mo_coeff]*2); Fs, Es = [], []
    for it in range(30):
        dm = u.make_rdm1(C, occ); F = h2+np.asarray(u.get_veff(mol, dm))
        err = np.array([X.T @ (F[s] @ dm[s] @ S-S @ dm[s] @ F[s]) @ X for s in range(2)]).ravel()
        if abs(err).max() < 2e-7: break
        Fs, Es = (Fs+[F])[-8:], (Es+[err])[-8:]
        nr = np.array([np.linalg.norm(e) for e in Es]); En = np.array(Es)/nr[:, None]
        cf = np.linalg.lstsq(En @ En.T, nr.min()/nr, rcond=1e-12)[0]/nr; cf /= cf.sum()
        Fx = np.tensordot(cf, np.array(Fs), 1)
        C = np.array([X @ np.linalg.eigh(X.T @ Fx[s] @ X)[1] for s in range(2)])
    assert abs(err).max() < 2e-7
    return aC*aH*float(ao[probe] @ (dm[0]-dm[1]) @ ao[probe])/(2*lam)/(Eh/sc.h)
Jd = []
for n, r in zip(names, rho0):
    k = dft.RKS(build(n, geo[n], bas)); k.chkfile = None; k.xc = 'pbe,pbe'
    k.grids.atom_grid = (40, 110); k.conv_tol = 1e-9; k.kernel(); assert k.converged
    Jd.append(fc_coupling(k, 1, 0, 1e-3))
    print(f"PBE contact 1J(CH) {n}: {Jd[-1]:.1f} Hz, J/rho = {Jd[-1]/r:.0f} Hz ({k.mol.nao} AOs)")
    if n == 'CH4':
        Jrev = fc_coupling(k, 0, 1, 1e-4); assert abs(Jrev/Jd[0]-1) < 0.01
        print(f"  reciprocity (perturb C, probe H): {Jrev:.1f} Hz")
assert 0 < Jd[0] < Jd[1] < Jd[2] and 1.15 < Jd[1]/Jd[0] < 4/3 and 1.8 < Jd[2]/Jd[0] < 2.3
print(f"PBE ratios to CH4: C2H4 {Jd[1]/Jd[0]:.3f}, C2H2 {Jd[2]/Jd[0]:.3f}; C2H4 from angle {rho_th/rho0[0]:.3f}")
print("success")
```

Running it gives:

```
B(0)/(mu0 M(0)) by quadrature = 0.666667
g(1H) = 5.585695, g(13C) = 1.404824 (inputs)
a_H/h = 4469.9 MHz a0^3, a_C/h = 1124.2 MHz a0^3
S_H = 0.3183 a0^-3 (Gaussian basis 0.3183); S_C(2s, ROHF) = 2.766 a0^-3
a_H S_H/h = 1422.8 MHz, a_C S_C/h = 3109.1 MHz
model: beta = -5.0 eV, dE = 10.0 eV = 2.4180e+15 Hz, slope J0 = 457.4 Hz
  CH4: rho = 0.2500, formula 114.344 Hz, diagonalisation 114.344 Hz
  C2H4: rho = 0.3333, formula 152.458 Hz, diagonalisation 152.458 Hz
  C2H2: rho = 0.5000, formula 228.687 Hz, diagonalisation 228.687 Hz
polar, d = 4 eV, rho = 1/4: dE = 10.770 eV, a2b2 = 0.2155, J = 91.522 Hz, exact 91.522 Hz
U = 6 eV: dE_T = 7.440 eV, c2 = 0.6437, slope = 791.4 Hz
calibrated slope (input) J0 = 500 Hz implies dE = 9.15 eV
J0*rho: CH4 125.0 Hz, C2H4 166.7 Hz, C2H2 250.0 Hz
rough measured sizes (inputs, two figures): about 0.13, 0.16, 0.25 kHz
framework, delta = 4 eV: J/J(delta=0) = 0.8787, 0.8909, 0.9535
  ratios to CH4: 1.3519, 2.1702 (model 1.3333, 2.0000)
RHF/6-31G r(CH): CH4 1.0821 A, C2H4 1.0740 A, C2H2 1.0531 A
RHF/6-31G r(CC): C2H4 1.3220 A, C2H2 1.1941 A; HCH(C2H4) = 116.14 deg
C2H4 from angle: cos = -0.4405, rho_CH = 0.3058, rho_CC = 0.3884, J0*rho = 152.9 Hz
PBE contact 1J(CH) CH4: 116.5 Hz, J/rho = 466 Hz (46 AOs)
  reciprocity (perturb C, probe H): 115.9 Hz
PBE contact 1J(CH) C2H4: 146.1 Hz, J/rho = 438 Hz (64 AOs)
PBE contact 1J(CH) C2H2: 244.0 Hz, J/rho = 488 Hz (50 AOs)
PBE ratios to CH4: C2H4 1.254, C2H2 2.095; C2H4 from angle 1.223
success
```
